# Are filled-sea and empty-sea Dirac-Fock the same mean-field theory?: a numerical check

```python
"""Filled-sea and empty-sea Dirac-Fock in a finite basis.

Result under test: both theories use E(X) = tr(h X) + 1/2 tr(X G[X]), with
G[X] = J[X] - K[X] (direct minus exchange).  Empty sea: X = P, the projector
on the N electron orbitals.  Filled sea: X = Q = gamma - P0, where gamma
projects on sea plus electrons and P0 on the free sea.  With
gamma = Pv + P and Qv = Pv - P0 (vacuum polarization density matrix), the
theories give the same P when both J[Qv] and K[Qv] are dropped, but not when
only one of them is dropped.
Model: 1D Dirac electrons on a ring, M points times 2 components,
units hbar = m = c = 1.  h = alpha p + beta + V, W = pair repulsion.
"""
import itertools
import numpy as np
from scipy.optimize import root

LENGTH, DEPTH, COUPLING, POINTS, NEL = 12.0, 1.0, 0.4, 15, 2


def build(points, coupling, depth=DEPTH):
    """Return h, W, P0, h0, x, V for an odd number of points."""
    half = points // 2
    x = (np.arange(points) - half) * LENGTH / points
    k = 2 * np.pi * np.arange(-half, half + 1) / LENGTH
    sep = x[:, None] - x[None, :]
    deriv = -np.einsum('k,ijk->ij', k, np.sin(sep[:, :, None] * k)) / points
    one = np.eye(points)
    h0 = np.block([[one, -deriv], [deriv, -one]])
    v = -depth * np.cos(np.pi * x / LENGTH) ** 2
    chord = LENGTH / np.pi * np.sin(np.pi * sep / LENGTH)
    w = np.tile(coupling / np.sqrt(chord ** 2 + 1), (2, 2))
    c0 = np.linalg.eigh(h0)[1][:, :points]
    return h0 + np.diag(np.tile(v, 2)), w, c0 @ c0.T, h0, x, v


def field(w, X, direct=1.0, exchange=1.0):
    return direct * np.diag(w @ np.diag(X)) - exchange * w * X


def energy(h, w, X):
    return np.trace(h @ X) + 0.5 * np.trace(X @ field(w, X))


def filled_sea(model, nel):
    """Self-consistent gamma of rank M + nel; no split into sea and electrons."""
    h, w, p0 = model[:3]
    occ = len(h) // 2 + nel
    c = np.linalg.eigh(h)[1][:, :occ]
    gamma = c @ c.T
    for _ in range(2000):
        c = np.linalg.eigh(h + field(w, gamma - p0))[1][:, :occ]
        new = c @ c.T
        change = np.linalg.norm(new - gamma)
        gamma = new
        if change < 1e-12:
            return gamma
    raise RuntimeError("filled-sea iteration did not converge")


def switched(model, nel, direct, exchange):
    """Electrons in h + G[P] + direct*J[Qv] - exchange*K[Qv]."""
    h, w, p0 = model[:3]
    m = len(h) // 2
    e, c = np.linalg.eigh(h)
    P = c[:, m:m + nel] @ c[:, m:m + nel].T
    Qv = c[:, :m] @ c[:, :m].T - p0
    for _ in range(2000):
        F = h + field(w, P) + field(w, Qv, direct, exchange)
        e, c = np.linalg.eigh(F)
        newP = c[:, m:m + nel] @ c[:, m:m + nel].T
        newQv = c[:, :m] @ c[:, :m].T - p0
        change = np.linalg.norm(newP - P) + np.linalg.norm(newQv - Qv)
        P, Qv = newP, newQv
        if change < 1e-12:
            return P, Qv, e, c
    raise RuntimeError("switched iteration did not converge")


def empty_sea_by_roots(points, nel):
    """Solve F[P] c_i = e_i c_i for the electron orbitals only."""
    h = build(points, 0.0)[0]
    e, c = np.linalg.eigh(h)
    m = points
    guess = np.concatenate([c[:, m:m + nel].ravel(), e[m:m + nel]])
    for g in np.linspace(0, COUPLING, 5)[1:]:
        w = build(points, g)[1]

        def residual(y):
            orb, lev = y[:-nel].reshape(2 * m, nel), y[-nel:]
            F = h + field(w, orb @ orb.T)
            return np.concatenate([(F @ orb - orb * lev).ravel(),
                                   np.sum(orb ** 2, axis=0) - 1])
        guess = root(residual, guess, tol=1e-12).x
        assert np.linalg.norm(residual(guess)) < 1e-8
    orb = guess[:-nel].reshape(2 * m, nel)
    return orb @ orb.T


def rotate(X, u, v, t):
    """Rotate the projector X by angle t in the plane u -> v."""
    U = (np.eye(len(X)) + (np.cos(t) - 1) * (np.outer(u, u) + np.outer(v, v))
         + np.sin(t) * (np.outer(v, u) - np.outer(u, v)))
    return U @ X @ U.T


def slope(fun, X, u, v, t=1e-4):
    return (fun(rotate(X, u, v, t)) - fun(rotate(X, u, v, -t))) / (2 * t)


def curvature(fun, X, u, v, t=1e-2):
    return (fun(rotate(X, u, v, t)) + fun(rotate(X, u, v, -t))
            - 2 * fun(X)) / t ** 2


# ---- energy functional from the complete Fock space of a 3-point ring ----
def fock_expectation(h, w, R, orbitals):
    """<det| H normal-ordered with respect to the sea R |det>."""
    n = len(h)
    lower, z, one = np.array([[0., 1.], [0., 0.]]), np.diag([1., -1.]), np.eye(2)
    ann = []
    for p in range(n):
        op = np.eye(1)
        for q in range(n):
            op = np.kron(op, z if q < p else lower if q == p else one)
        ann.append(op)
    ann = np.array(ann)
    cre = ann.transpose(0, 2, 1)
    S = np.eye(n) - R
    mix = lambda A, ops: np.einsum('pq,qij->pij', A, ops)
    # each entry: (operators, True when the part creates on the reference sea)
    a_parts = [(mix(S, ann), False), (mix(R, ann), True)]
    c_parts = [(mix(S, cre), True), (mix(R, cre), False)]
    state = np.zeros(2 ** n)
    state[0] = 1.0
    for u in orbitals.T:
        state = np.einsum('p,pij,j->i', u, cre, state)

    def ordered_mean(factors):
        total = 0.0
        for choice in itertools.product(*[[(ops[i], flag) for ops, flag in parts]
                                          for parts, i in factors]):
            flags = [f for _, f in choice]
            swaps = sum(1 for i in range(len(flags)) for j in range(i)
                        if flags[i] and not flags[j])
            seq = ([o for o, f in choice if f] + [o for o, f in choice if not f])
            vec = state
            for op in reversed(seq):
                vec = op @ vec
            total += (-1) ** swaps * (state @ vec)
        return total

    value = 0.0
    for p in range(n):
        for q in range(n):
            value += h[p, q] * ordered_mean([(c_parts, p), (a_parts, q)])
            value += 0.5 * w[p, q] * ordered_mean(
                [(c_parts, p), (c_parts, q), (a_parts, q), (a_parts, p)])
    return value


tiny = build(3, COUPLING)
rng = np.random.default_rng(4)
U = np.linalg.qr(rng.normal(size=(6, 6)))[0]
own_sea, gamma_t = U[:, :3] @ U[:, :3].T, U[:, :4] @ U[:, :4].T
fock_filled = fock_expectation(tiny[0], tiny[1], tiny[2], U[:, :4])
fock_empty = fock_expectation(tiny[0], tiny[1], own_sea, U[:, :4])
assert abs(fock_filled - energy(tiny[0], tiny[1], gamma_t - tiny[2])) < 1e-10
assert abs(fock_empty - energy(tiny[0], tiny[1], gamma_t - own_sea)) < 1e-10
assert abs(fock_filled - fock_empty) > 1e-3

# ---- main model ----
model = build(POINTS, COUPLING)
h, w, p0, h0, x, v = model
M, dx = POINTS, LENGTH / POINTS
k = 2 * np.pi * np.arange(-(M // 2), M // 2 + 1) / LENGTH
free = np.sqrt(1 + k ** 2)
assert np.allclose(np.linalg.eigvalsh(h0), np.sort(np.r_[-free, free]))

gamma = filled_sea(model, NEL)
gamma0 = filled_sea(model, 0)
P_empty = empty_sea_by_roots(POINTS, NEL)
E_filled, E_vac = energy(h, w, gamma - p0), energy(h, w, gamma0 - p0)
E_empty = energy(h, w, P_empty)
delta = E_filled - E_vac - E_empty

cases = {(a, b): switched(model, NEL, a, b) for a in (0, 1) for b in (0, 1)}
dist = {key: np.linalg.norm(val[0] - P_empty) for key, val in cases.items()}
assert dist[0, 0] < 1e-7
assert min(dist[0, 1], dist[1, 0], dist[1, 1]) > 1e-5
P, Qv, lev, C = cases[1, 1]
assert np.linalg.norm(P + Qv - (gamma - p0)) < 1e-9
for val in cases.values():
    assert val[2][M] - val[2][M - 1] > 0.1
    assert val[2][M + NEL] - val[2][M + NEL - 1] > 0.02

# energy partition, and neutrality of the vacuum density
E_el, E_sea = energy(h, w, P), energy(h, w, Qv)
E_cross = np.trace(P @ field(w, Qv))
assert abs(E_el + E_sea + E_cross - E_filled) < 1e-10
assert abs(np.trace(Qv)) < 1e-10 and abs(delta) > 1e-6

# slope of the empty-sea energy at the filled-sea electron orbitals
e_fun = lambda X: energy(h, w, X)
q_fun = lambda X: energy(h, w, X - p0)
occ, sea, virt = range(M, M + NEL), range(M), range(M + NEL, 2 * M)
GQ = C.T @ field(w, Qv) @ C
slopes = []
for p in occ:
    for a in [*sea, *virt]:
        s = slope(e_fun, P, C[:, p], C[:, a])
        assert abs(s + 2 * GQ[a, p]) < 1e-7
        slopes.append(abs(s))
assert max(slopes) > 1e-5

# which rotations matter, and the sign of the curvature along them
Pe, _, lev_e, Ce = cases[0, 0]
assert max(abs(slope(e_fun, Pe, Ce[:, p], Ce[:, a]))
           for p in occ for a in [*sea, *virt]) < 1e-7
empty_sea_curv = [curvature(e_fun, Pe, Ce[:, p], Ce[:, n]) for p in occ for n in sea]
empty_virt_curv = [curvature(e_fun, Pe, Ce[:, p], Ce[:, a]) for p in occ for a in virt]
empty_redundant = max(abs(e_fun(rotate(Pe, Ce[:, n], Ce[:, a], 0.3)) - E_empty)
                      for n in sea for a in virt)
filled_curv = [curvature(q_fun, gamma, C[:, i], C[:, a])
               for i in [*sea, *occ] for a in virt]
filled_redundant = max(abs(q_fun(rotate(gamma, C[:, p], C[:, n], 0.3)) - E_filled)
                       for p in occ for n in sea)
assert max(empty_sea_curv) < 0 < min(empty_virt_curv)
assert min(filled_curv) > 0
assert filled_redundant < 1e-9 and empty_redundant < 1e-7

# charge conjugation: the vacuum density is odd in the external potential
rho = lambda X: (np.diag(X)[:len(X) // 2] + np.diag(X)[len(X) // 2:]) * len(X) / 2 / LENGTH
mirror = build(POINTS, COUPLING, -DEPTH)
rho0 = rho(gamma0 - p0)
assert np.allclose(rho(filled_sea(mirror, 0) - mirror[2]), -rho0, atol=1e-9)
assert np.max(np.abs(rho0)) > 1e-5 and np.sum(rho0 * v) < 0


# ---- expansion of the energy difference in the coupling ----
def difference(points, g, nel):
    mod = build(points, g)
    e = lambda X: energy(mod[0], mod[1], X)
    return (e(filled_sea(mod, nel) - mod[2]) - e(filled_sea(mod, 0) - mod[2])
            - e(switched(mod, nel, 0, 0)[0]))


unit_w = build(POINTS, 1.0)[1]
eb, cb = np.linalg.eigh(h)
Pb = cb[:, M:M + NEL] @ cb[:, M:M + NEL].T
Qb = cb[:, :M] @ cb[:, :M].T - p0
A, B = cb.T @ field(unit_w, Pb) @ cb, cb.T @ field(unit_w, Qb) @ cb
first = np.trace(Pb @ field(unit_w, Qb))


def second_sum(T2, lower, upper):
    lo, up = np.array(list(lower)), np.array(list(upper))
    return np.sum(T2[np.ix_(up, lo)] / (eb[up][:, None] - eb[lo][None, :]))


positive = range(M, 2 * M)
self_polar = -second_sum(A ** 2, sea, positive)
second = (self_polar - 2 * second_sum(A * B, sea, virt)
          + second_sum(B ** 2, sea, occ)
          - second_sum(2 * A * B + B ** 2, occ, virt))
g = 0.005
dp, dm = difference(POINTS, g, NEL), difference(POINTS, -g, NEL)
first_num, second_num = (dp - dm) / (2 * g), (dp + dm) / (2 * g * g)
assert np.isclose(first_num, first, rtol=1e-2, atol=1e-6)
assert np.isclose(second_num, second, rtol=1e-2, atol=1e-5)

# ---- one electron: the empty-sea theory returns the bare Dirac level ----
E1_empty = energy(h, w, switched(model, 1, 0, 0)[0])
E1_filled = energy(h, w, filled_sea(model, 1) - p0) - E_vac
assert abs(E1_empty - eb[M]) < 1e-10 and abs(E1_filled - eb[M]) > 1e-6

print("Units: energy m c^2, length hbar/(m c)")
print(f"ring length {LENGTH:.1f}, well depth {DEPTH:.1f}, coupling {COUPLING:.1f}")
print(f"points {M}, orbitals {2 * M}, electrons {NEL}")
print(f"Fock-space test, free-sea ordering: energy {fock_filled:.6f}")
print(f"Fock-space test, own-sea ordering:  energy {fock_empty:.6f}")
print(f"bare Dirac levels 1, 2, 3: {eb[M]:.6f} {eb[M+1]:.6f} {eb[M+2]:.6f}")
print(f"highest bare sea level: {eb[M-1]:.6f}")
print(f"filled-sea energy, 2 electrons: {E_filled:.6f}")
print(f"filled-sea energy, 0 electrons: {E_vac:.6f}")
print(f"filled-sea difference (2 minus 0): {E_filled - E_vac:.6f}")
print(f"empty-sea energy, 2 electrons: {E_empty:.6f}")
print(f"Delta = filled difference - empty: {delta:.6f}")
print(f"parts of filled energy: E(P) {E_el:.6f}")
print(f"  E(Qv) {E_sea:.6f}, cross term tr P G[Qv] {E_cross:.6f}")
print("Vacuum terms kept: levels 1, 2; distance of P from empty-sea P")
names = {(0, 0): "none", (1, 0): "direct only", (0, 1): "exchange only",
         (1, 1): "both"}
for key, name in names.items():
    e = cases[key][2]
    print(f"  {name:14s} {e[M]:.6f} {e[M+1]:.6f}  {dist[key]:.2e}")
print(f"vacuum density, 0 electrons: x=0 {rho0[M//2]:.6f}, x={x[-1]:.1f} {rho0[-1]:.6f}")
rv = rho(Qv)
print(f"vacuum density, 2 electrons: x=0 {rv[M//2]:.6f}, x={x[-1]:.1f} {rv[-1]:.6f}")
print(f"integral of |vacuum density|, 2 electrons: {np.sum(np.abs(rv)) * dx:.6f}")
print(f"largest empty-sea slope at filled-sea P, planes of two F[Q] eigenvectors: {max(slopes):.6f} per rad")
print("Curvatures, m c^2 per rad^2:")
print(f"  empty, electron-sea: {min(empty_sea_curv):.3f} to {max(empty_sea_curv):.3f}")
print(f"  empty, electron-virtual: {min(empty_virt_curv):.3f} to {max(empty_virt_curv):.3f}")
print(f"  filled, occupied-virtual: {min(filled_curv):.3f} to {max(filled_curv):.3f}")
print(f"non-redundant rotations: filled {(M+NEL)*(M-NEL)}, empty {NEL*(2*M-NEL)}")
print(f"Delta/g, first order: formula {first:.6f}, numerical {first_num:.6f}")
print(f"Delta/g^2, second order: formula {second:.6f}, numerical {second_num:.6f}")
print(f"  of which sea polarized by electrons alone: {self_polar:.6f}")
print(f"one electron: bare {eb[M]:.6f}, empty {E1_empty:.6f}, filled {E1_filled:.6f}")
for points in (9, 15, 31, 61):
    print(f"Delta with {points} points: {difference(points, COUPLING, NEL):.6f}")
print("all assertions hold")
```

Output:

```
Units: energy m c^2, length hbar/(m c)
ring length 12.0, well depth 1.0, coupling 0.4
points 15, orbitals 30, electrons 2
Fock-space test, free-sea ordering: energy 2.977399
Fock-space test, own-sea ordering:  energy 0.693023
bare Dirac levels 1, 2, 3: 0.179463 0.478972 0.715839
highest bare sea level: -1.179463
filled-sea energy, 2 electrons: 0.817042
filled-sea energy, 0 electrons: -0.027124
filled-sea difference (2 minus 0): 0.844166
empty-sea energy, 2 electrons: 0.831509
Delta = filled difference - empty: 0.012657
parts of filled energy: E(P) 0.831469
  E(Qv) -0.024300, cross term tr P G[Qv] 0.009872
Vacuum terms kept: levels 1, 2; distance of P from empty-sea P
  none           0.351886 0.648942  1.37e-13
  direct only    0.357966 0.652504  1.07e-02
  exchange only  0.351059 0.648458  9.51e-03
  both           0.357636 0.652300  1.31e-02
vacuum density, 0 electrons: x=0 0.018096, x=5.6 -0.017710
vacuum density, 2 electrons: x=0 0.014713, x=5.6 -0.013824
integral of |vacuum density|, 2 electrons: 0.097522
largest empty-sea slope at filled-sea P, planes of two F[Q] eigenvectors: 0.013380 per rad
Curvatures, m c^2 per rad^2:
  empty, electron-sea: -9.792 to -2.798
  empty, electron-virtual: 0.461 to 6.541
  filled, occupied-virtual: 0.455 to 15.340
non-redundant rotations: filled 221, empty 56
Delta/g, first order: formula 0.038972, numerical 0.038972
Delta/g^2, second order: formula -0.019047, numerical -0.019047
  of which sea polarized by electrons alone: -0.017746
one electron: bare 0.179463, empty 0.179463, filled 0.188135
Delta with 9 points: 0.014773
Delta with 15 points: 0.012657
Delta with 31 points: 0.009185
Delta with 61 points: 0.007382
all assertions hold
```
